# Absolute reflectances from ellipsometry at 45 degrees on a bare interface: test program

```python
"""
Result under test: at 45 degrees incidence on a bare, isotropic, nonmagnetic
interface r_p = r_s**2, so tan(psi)*exp(i*Delta) = r_p/r_s = r_s,
R_s = tan(psi)**2 and R_p = tan(psi)**4.

r_s, r_p : complex reflection amplitudes; R_s, R_p : reflectances
psi, Delta : ellipsometric angles; rho = r_p/r_s
Fields vary as exp(i*omega*t - i*k.r); complex index N = n - i*k.
The unit vectors (p, s, k) are right-handed for incident and reflected waves.
The amplitudes are found by solving the continuity equations of the tangential
fields, with field vectors built from Maxwell's equations. Wave vectors are in
units of omega/c; lengths are in nm.
"""
import numpy as np
import sympy as sp
from scipy import constants

WAVELENGTH = 633.0
DEG = np.pi / 180


def decaying_root(value):
    root = np.sqrt(complex(value))
    return -root if root.imag > 1e-12 else root


def wave(pol, direction, kx, eps_o, eps_e, mu):
    """Normal wave number and field vectors; optic axis along the normal."""
    ratio = 1.0 if pol == "s" else eps_o / eps_e
    kz = decaying_root(eps_o * mu - kx**2 * ratio)
    k = np.array([kx, 0, direction * kz], dtype=complex)
    y = np.array([0, 1, 0], dtype=complex)
    if pol == "s":
        return kz, y, np.cross(k, y) / mu
    return kz, -np.cross(k, y) / np.array([eps_o, eps_o, eps_e]), y


def tangential(pol, E, H):
    return np.array([E[1], H[0]] if pol == "s" else [E[0], H[1]])


def flux(E, H):
    return np.cross(E, np.conj(H))[2].real


def reflect(pol, layers, theta, n0=1.0):
    """layers: (eps_o, eps_e, mu, thickness), the last one semi-infinite.
    Returns the reflection amplitude and the flux fraction entering the last."""
    kx, k0 = n0 * np.sin(theta), 2 * np.pi / WAVELENGTH
    count = len(layers)
    matrix = np.zeros((2 * count, 2 * count), dtype=complex)
    rhs = np.zeros(2 * count, dtype=complex)
    _, E_in, H_in = wave(pol, 1, kx, n0**2, n0**2, 1.0)
    _, E_r, H_r = wave(pol, -1, kx, n0**2, n0**2, 1.0)
    rhs[:2] = -tangential(pol, E_in, H_in)
    matrix[:2, 0] = tangential(pol, E_r, H_r)
    for j, (eps_o, eps_e, mu, thickness) in enumerate(layers):
        last = j == count - 1
        for m, direction in enumerate((1,) if last else (1, -1)):
            kz, E, H = wave(pol, direction, kx, eps_o, eps_e, mu)
            column = 1 + 2 * j + m
            matrix[2*j:2*j+2, column] = -tangential(pol, E, H)
            if last:
                E_t, H_t = E, H
            else:
                phase = np.exp(-1j * direction * kz * k0 * thickness)
                matrix[2*j+2:2*j+4, column] = phase * tangential(pol, E, H)
    amplitudes = np.linalg.solve(matrix, rhs)
    entering = abs(amplitudes[-1])**2 * flux(E_t, H_t) / flux(E_in, H_in)
    return amplitudes[0], entering


def bare(eps):
    return [(eps, eps, 1.0, None)]


def pair(layers, theta, n0=1.0):
    return reflect("s", layers, theta, n0)[0], reflect("p", layers, theta, n0)[0]


def eps_from_rho(rho, theta):
    ratio = (1 - rho) / (1 + rho)
    return np.sin(theta)**2 * (1 + np.tan(theta)**2 * ratio**2)


def angles_from_readings(r_s, r_p, gain):
    """Light with equal in-phase p and s fields; analyser angle from p.
    The compensator multiplies the reflected p field by i."""
    def reading(angle, compensator=1.0):
        field = compensator * r_p * np.cos(angle) + r_s * np.sin(angle)
        return gain * abs(field)**2 / 2
    a = np.pi / 4
    psi = np.arctan(np.sqrt(reading(0) / reading(2 * a)))
    cosine_part = reading(a) - reading(-a)
    sine_part = -(reading(a, 1j) - reading(-a, 1j))
    return psi, np.arctan2(sine_part, cosine_part), reading(0), reading(2 * a)


# Symbolic factorization used in the proof, for any angle.
c, q = sp.symbols("c q")
s2 = 1 - c**2
for sign in (1, -1):
    left = c * (q**2 + s2) - sign * q
    assert sp.expand(left - (c - sign * q) * (s2 - sign * c * q)) == 0

# Field solution against the amplitude formulas, the identity and the inverse.
theta45 = 45 * DEG
rng = np.random.default_rng(4)
largest_residual = 0.0
for trial in range(200):
    n0 = rng.uniform(1.0, 1.6)
    eps = complex(rng.uniform(-40, 20), -rng.uniform(0.01, 20))
    r_s, r_p = pair(bare(eps), theta45, n0)
    largest_residual = max(largest_residual, abs(r_p - r_s**2))
    angle = rng.uniform(10, 80) * DEG
    r_s, r_p = pair(bare(eps), angle, n0)
    relative = eps / n0**2
    qn = decaying_root(relative - np.sin(angle)**2)
    cn = np.cos(angle)
    assert abs(r_s - (cn - qn) / (cn + qn)) < 1e-10
    assert abs(r_p - (relative*cn - qn) / (relative*cn + qn)) < 1e-10
    C, rho = np.cos(2 * angle), r_p / r_s
    assert abs(rho - (r_s - C) / (1 - C * r_s)) < 1e-8
    assert abs(r_s - (rho + C) / (1 + C * rho)) < 1e-8
assert largest_residual < 1e-11

# Lossless dielectric and total internal reflection.
r_s, r_p = pair(bare(2.25), theta45)
assert abs(r_p - r_s**2) < 1e-12
r_s, r_p = pair(bare(1.0), theta45, 1.5)
assert abs(abs(r_s) - 1) < 1e-12 and abs(r_p - r_s**2) < 1e-12

# Aluminium mirror in air, rough typical optical constants.
N_al = 1.4 - 7.6j
metal = bare(N_al**2)
r_s, r_p = pair(metal, theta45)
psi, delta, I_p, I_s = angles_from_readings(r_s, r_p, gain=7.3)
psi_other, delta_other, _, _ = angles_from_readings(r_s, r_p, gain=0.2)
assert abs(psi - psi_other) < 1e-12 and abs(delta - delta_other) < 1e-12
R_s, R_p = np.tan(psi)**2, np.tan(psi)**4
assert abs(R_s - (1 - reflect("s", metal, theta45)[1])) < 1e-11
assert abs(R_p - (1 - reflect("p", metal, theta45)[1])) < 1e-11
rho = np.tan(psi) * np.exp(1j * delta)
assert abs(rho - r_s) < 1e-11 and abs(rho**2 - r_p) < 1e-11
N_found = decaying_root(eps_from_rho(rho, theta45))
assert abs(N_found - N_al) < 1e-8

# Cases that must break the identity.
oxide = (1.77**2, 1.77**2, 1.0, 3.0)
breaking = {
    "3 nm oxide on aluminium": ([oxide] + metal, theta45),
    "uniaxial, eps 4 and 5": ([(4.0, 5.0, 1.0, None)], theta45),
    "magnetic, eps 4, mu 1.5": ([(4.0, 4.0, 1.5, None)], theta45),
    "aluminium at 50 deg": (metal, 50 * DEG),
}
violations = {}
for name, (layers, angle) in breaking.items():
    a_s, a_p = pair(layers, angle)
    violations[name] = abs(a_p - a_s**2)
    assert violations[name] > 1e-3


def rule_errors(layers, angle):
    """Reflectance by the 45 degree rule minus true reflectance."""
    a_s, a_p = pair(layers, angle)
    t2 = abs(a_p / a_s)**2
    return t2 - abs(a_s)**2, t2**2 - abs(a_p)**2, t2, a_s, a_p


ox_s, ox_p, ox_t2, oxide_rs, oxide_rp = rule_errors([oxide] + metal, theta45)
assert abs(ox_p - ox_t2 * ox_s) < 1e-12
tilt = 45.1 * DEG
tilt_s, tilt_p, _, tilt_rs, _ = rule_errors(metal, tilt)
tilt_estimate = -2*np.cos(2*tilt) * tilt_rs.real * (1 - abs(tilt_rs)**2)
assert abs(tilt_s / tilt_estimate - 1) < 0.03  # next order in cos(2 theta)
finite = [(N_al**2, N_al**2, 1.0, 100.0)] + bare(1.5**2)
thin_s, thin_p, _, thin_rs, thin_rp = rule_errors(finite, theta45)

# Sensitivity to psi, checked by finite differences.
slope_s = 2 * np.tan(psi) / np.cos(psi)**2
slope_p = 4 * np.tan(psi)**3 / np.cos(psi)**2
h = 1e-5
assert abs((np.tan(psi+h)**2 - np.tan(psi-h)**2) / (2*h) - slope_s) < 1e-6
assert abs((np.tan(psi+h)**4 - np.tan(psi-h)**4) / (2*h) - slope_p) < 1e-6
psi_error = 0.02 * DEG
roughness = 1.0
scatter = (4 * np.pi * roughness * np.cos(theta45) / WAVELENGTH)**2

# Apparent index when the bare-surface formula is applied at two angles.
apparent = {}
for degrees in (45, 70):
    b_s, b_p = pair(metal, degrees * DEG)
    bare_index = decaying_root(eps_from_rho(b_p / b_s, degrees * DEG))
    assert abs(bare_index - N_al) < 1e-8
    o_s, o_p = pair([oxide] + metal, degrees * DEG)
    apparent[degrees] = decaying_root(eps_from_rho(o_p / o_s, degrees * DEG))

energy = constants.h * constants.c / (WAVELENGTH * 1e-9) / constants.e
print(f"wavelength = {WAVELENGTH:.0f} nm; photon energy = {energy:.3f} eV")
print(f"largest |r_p - r_s^2|, 200 bare media = {largest_residual:.1e}")
print(f"aluminium index N (input) = {N_al:.2f}")
print(f"r_s at 45 deg = {r_s:.5f}")
print(f"r_p at 45 deg = {r_p:.5f}")
print(f"reading, analyser along p = {I_p:.5f} (arbitrary unit)")
print(f"reading, analyser along s = {I_s:.5f} (arbitrary unit)")
print(f"psi = {psi/DEG:.4f} deg; tan(psi) = {np.tan(psi):.5f}")
print(f"Delta = {delta/DEG:.3f} deg")
print(f"phase of r_p = {np.angle(r_p)/DEG:.3f} deg")
print(f"R_s = tan^2 psi = {R_s:.5f}")
print(f"R_p = tan^4 psi = {R_p:.5f}")
print(f"N recovered from psi and Delta = {N_found:.4f}")
print("size of |r_p - r_s^2| where an assumption fails:")
for name, value in violations.items():
    print(f"  {name}: {value:.4f}")
print(f"oxide: index {oxide[0]**0.5:.2f}, thickness {oxide[3]:.1f} nm")
print(f"  true R_s = {abs(oxide_rs)**2:.5f}")
print(f"  true R_p = {abs(oxide_rp)**2:.5f}")
oxide_rho = oxide_rp / oxide_rs
print(f"  psi = {np.arctan(abs(oxide_rho))/DEG:.4f} deg")
print(f"  Delta = {np.angle(oxide_rho)/DEG:.3f} deg")
print(f"  rule minus true: R_s {ox_s:+.2e}, R_p {ox_p:+.2e}")
for degrees, value in apparent.items():
    print(f"  apparent N at {degrees} deg = {value:.4f}")
print(f"true angle {tilt/DEG:.1f} deg, taken as 45 deg:")
print(f"  rule minus true: R_s {tilt_s:+.2e}, R_p {tilt_p:+.2e}")
print(f"  first-order estimate for R_s = {tilt_estimate:+.2e}")
print(f"psi error of {psi_error/DEG:.2f} deg:")
print(f"  change of R_s = {slope_s*psi_error:.2e}")
print(f"  change of R_p = {slope_p*psi_error:.2e}")
print(f"metal {finite[0][3]:.0f} nm thick on glass of index 1.5:")
print(f"  change of true R_s = {abs(thin_rs)**2 - R_s:+.1e}")
print(f"  change of true R_p = {abs(thin_rp)**2 - R_p:+.1e}")
print(f"  rule minus true: R_s {thin_s:+.1e}, R_p {thin_p:+.1e}")
print(f"roughness {roughness:.1f} nm rms, lateral scale >> wavelength: scattered fraction = {scatter:.1e}")
print("all good")
```

Printed output:

```
wavelength = 633 nm; photon energy = 1.959 eV
largest |r_p - r_s^2|, 200 bare media = 1.2e-15
aluminium index N (input) = 1.40-7.60j
r_s at 45 deg = -0.95257+0.17225j
r_p at 45 deg = 0.87773-0.32816j
reading, analyser along p = 3.20505 (arbitrary unit)
reading, analyser along s = 3.42029 (arbitrary unit)
psi = 44.0691 deg; tan(psi) = 0.96802
Delta = 169.750 deg
phase of r_p = -20.499 deg
R_s = tan^2 psi = 0.93707
R_p = tan^4 psi = 0.87809
N recovered from psi and Delta = 1.4000-7.6000j
size of |r_p - r_s^2| where an assumption fails:
  3 nm oxide on aluminium: 0.0137
  uniaxial, eps 4 and 5: 0.0068
  magnetic, eps 4, mu 1.5: 0.0488
  aluminium at 50 deg: 0.0646
oxide: index 1.77, thickness 3.0 nm
  true R_s = 0.93597
  true R_p = 0.87675
  psi = 44.0639 deg
  Delta = 168.077 deg
  rule minus true: R_s +7.61e-04, R_p +7.13e-04
  apparent N at 45 deg = 1.0514-6.5710j
  apparent N at 70 deg = 1.0515-6.5675j
true angle 45.1 deg, taken as 45 deg:
  rule minus true: R_s -4.19e-04, R_p -3.93e-04
  first-order estimate for R_s = -4.18e-04
psi error of 0.02 deg:
  change of R_s = 1.31e-03
  change of R_p = 2.45e-03
metal 100 nm thick on glass of index 1.5:
  change of true R_s = +2.3e-08
  change of true R_p = +6.8e-08
  rule minus true: R_s +2.7e-08, R_p +2.6e-08
roughness 1.0 nm rms, lateral scale >> wavelength: scattered fraction = 2.0e-04
all good
```
